# How an activation-energy error changes an extrapolated electromigration lifetime: a numerical check

```python
# Result under test: a lifetime measured at Ts and extrapolated to Tu with
# t = C exp(Ea/kT) is wrong by R = exp[(delta/k)(1/Tu - 1/Ts)] if Ea is wrong
# by delta, the measured lifetime at Ts being held fixed.
# Ea: activation energy (eV), k: Boltzmann constant (eV/K), T: temperature (K),
# j: current density (A/m^2), rho: resistivity (ohm m), Z: effective charge.
# Material values are rough typical ones for an aluminium line in oxide.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k / const.e
q = const.e
T_stress = 300 + const.zero_Celsius
T_use = 105 + const.zero_Celsius
T_mid = 250 + const.zero_Celsius
delta = 0.1
Ea, E_lattice = 0.7, 1.4
t_stress_h = 10.0
j_stress, j_use = 2e10, 0.5e10
target_years = 10.0
hours_per_year = const.Julian_year / const.hour
Z, hop, attempt = 4.0, 0.286e-9, 1e13
atom_volume, stress_difference, line_length = 1.66e-29, 2e8, 500e-6
line_height, oxide_thickness = 0.5e-6, 1.0e-6
k_oxide, k_metal = 1.4, 200.0
rho_20, rho_coefficient = 2.7e-8, 0.004


def rho(T):
    return rho_20 * (1 + rho_coefficient * (T - 20 - const.zero_Celsius))


def hopping_lifetime(E, T, j, back_stress=0.0):
    """Time for unit void length, from forward minus backward hops."""
    force = Z * q * rho(T) * j - atom_volume * back_stress / line_length
    tilt = force * hop / q / 2
    forward = attempt * np.exp(-(E - tilt) / (k * T))
    backward = attempt * np.exp(-(E + tilt) / (k * T))
    return 1 / (hop * (forward - backward))


def thermal_factor(E, T_low, T_high):
    return np.exp(E / k * (1 / T_low - 1 / T_high))


# Error factor: formula against full hopping rates, for both signs and two Ea
beta = (1 / T_use - 1 / T_stress) / k
R = np.exp(delta * beta)
for E in (Ea, 1.0):
    for d in (delta, -delta):
        wrong = (hopping_lifetime(E + d, T_use, j_use)
                 / hopping_lifetime(E + d, T_stress, j_stress))
        right = (hopping_lifetime(E, T_use, j_use)
                 / hopping_lifetime(E, T_stress, j_stress))
        assert abs(wrong / right / np.exp(d * beta) - 1) < 1e-7
assert abs(R - 2.8) < 0.05

# Same factor from the integrated slope of ln t
log_R = quad(lambda T: delta / (k * T**2), T_use, T_stress)[0]
assert abs(log_R - np.log(R)) < 1e-9

# Fixed prefactor instead of fixed measured lifetime
error_use = (hopping_lifetime(Ea + delta, T_use, j_use)
             / hopping_lifetime(Ea, T_use, j_use))
error_stress = (hopping_lifetime(Ea + delta, T_stress, j_stress)
                / hopping_lifetime(Ea, T_stress, j_stress))
assert abs(error_use / np.exp(delta / (k * T_use)) - 1) < 1e-7
assert abs(error_stress / np.exp(delta / (k * T_stress)) - 1) < 1e-7

# Small tilt: linear drift law and current exponent 1
tilt_ratio = Z * rho(T_stress) * j_stress * hop / (k * T_stress)
diffusivity = hop**2 * attempt * np.exp(-Ea / (k * T_stress))
drift = diffusivity * Z * rho(T_stress) * j_stress / (k * T_stress)
assert abs(drift * hopping_lifetime(Ea, T_stress, j_stress) - 1) < 1e-7
exponent = -np.log(hopping_lifetime(Ea, T_stress, j_stress)
                   / hopping_lifetime(Ea, T_stress, j_use)) / np.log(
                       j_stress / j_use)
assert abs(exponent - 1) < 1e-7

# Worked lifetimes in years
current_factor = j_stress / j_use
energies = (Ea - delta, Ea, Ea + delta)
factors = [thermal_factor(E, T_use, T_stress) for E in energies]
years = [t_stress_h * current_factor * f / hours_per_year for f in factors]
doubling_error = np.log(2) / beta
assert abs(thermal_factor(Ea + doubling_error, T_use, T_stress)
           / factors[1] - 2) < 1e-9
assert years[1] < target_years < years[2]

# Temperature prefactor left out of the simple exponential
prefactor = T_use / T_stress * rho(T_stress) / rho(T_use)
full_ratio = (hopping_lifetime(Ea, T_use, j_use)
              / hopping_lifetime(Ea, T_stress, j_stress))
assert abs(full_ratio / (current_factor * factors[1]) / prefactor - 1) < 1e-7

# Disturbed lifetime at 250 C: straight line through two points, extrapolated
ratio_error = thermal_factor(delta, T_mid, T_stress)
inverse_kT = np.array([1 / (k * T_mid), 1 / (k * T_stress)])
log_times = np.log([hopping_lifetime(Ea, T, j_stress)
                    for T in (T_mid, T_stress)])
clean = np.polyfit(inverse_kT, log_times, 1)
disturbed = np.polyfit(inverse_kT, log_times
                       + np.array([np.log(ratio_error), 0.0]), 1)
assert abs(disturbed[0] - clean[0] - delta) < 1e-7
shift = np.polyval(disturbed, 1 / (k * T_use)) - np.polyval(
    clean, 1 / (k * T_use))
assert abs(np.exp(shift) / R - 1) < 1e-6
lever = np.log(R) / np.log(ratio_error)

# Parallel lattice path whose share at Ts raises the apparent energy by delta
share = delta / (E_lattice - Ea)


def two_path_log_time(x):
    """ln(t/t_stress) at x = 1/kT."""
    dx = x - 1 / (k * T_stress)
    return -np.log((1 - share) * np.exp(-Ea * dx)
                   + share * np.exp(-E_lattice * dx))


x0, step = 1 / (k * T_stress), 1e-4
apparent = (two_path_log_time(x0 + step)
            - two_path_log_time(x0 - step)) / (2 * step)
assert abs(apparent - (Ea + delta)) < 1e-6
x_use = 1 / (k * T_use)
two_path_over = np.exp(apparent * (x_use - x0) - two_path_log_time(x_use))
slope_use = (two_path_log_time(x_use + step)
             - two_path_log_time(x_use - step)) / (2 * step)
assert abs(slope_use - Ea) < 0.01


# Joule heating: formula against a finite-volume solution of oxide plus metal
def heating(T, j):
    return j**2 * rho(T) * line_height * oxide_thickness / k_oxide


def heating_numeric(T, j, n_oxide=100, n_metal=50):
    width = np.r_[np.full(n_oxide, oxide_thickness / n_oxide),
                  np.full(n_metal, line_height / n_metal)]
    conductivity = np.r_[np.full(n_oxide, k_oxide), np.full(n_metal, k_metal)]
    half = width / (2 * conductivity)
    link = 1 / (half[:-1] + half[1:])
    matrix = np.diag(np.r_[1 / half[0], link] + np.r_[link, 0.0])
    matrix -= np.diag(link, 1) + np.diag(link, -1)
    source = np.r_[np.zeros(n_oxide), np.full(n_metal, j**2 * rho(T))] * width
    return np.linalg.solve(matrix, source)[n_oxide:].mean()


heat_stress, heat_use = heating(T_stress, j_stress), heating(T_use, j_use)
for T, j, formula in ((T_stress, j_stress, heat_stress),
                      (T_use, j_use, heat_use)):
    # the formula leaves out the small temperature drop inside the metal
    assert abs(heating_numeric(T, j) / formula - 1) < 5e-3
hot = (T_use + heat_use, T_stress + heat_stress)
heat_life = thermal_factor(Ea, *hot) / factors[1]
R_heated = thermal_factor(delta, *hot)

# Back stress: threshold formula against hopping with reduced force
threshold = [atom_volume * stress_difference / (Z * q * rho(T) * line_length)
             for T in (T_use, T_stress)]
back_formula = (1 - threshold[1] / j_stress) / (1 - threshold[0] / j_use)
back_full = (hopping_lifetime(Ea, T_use, j_use, stress_difference)
             / hopping_lifetime(Ea, T_stress, j_stress, stress_difference)
             / full_ratio)
assert abs(back_full / back_formula - 1) < 1e-6

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"stress temperature: {T_stress:.2f} K")
print(f"use temperature: {T_use:.2f} K")
print(f"1/Tu: {1 / T_use:.6e} 1/K")
print(f"1/Ts: {1 / T_stress:.6e} 1/K")
print(f"1/Tu - 1/Ts: {1 / T_use - 1 / T_stress:.4e} 1/K")
print(f"beta = (1/Tu - 1/Ts)/k: {beta:.3f} 1/eV")
print(f"energy error delta: {delta:.1f} eV")
print(f"ln R: {np.log(R):.4f}")
print(f"error factor R: {R:.3f}")
print(f"1/R for negative error: {1 / R:.3f}")
print(f"fixed-C error at use: {error_use:.2f}")
print(f"fixed-C error at stress: {error_stress:.2f}")
print(f"energy error that doubles lifetime: {doubling_error:.4f} eV")
print(f"measured lifetime at stress: {t_stress_h:.0f} h")
print(f"stress current density: {j_stress / 1e10:.1f} MA/cm2")
print(f"use current density: {j_use / 1e10:.1f} MA/cm2")
print(f"current factor: {current_factor:.1f}")
print(f"hours per year: {hours_per_year:.0f} h")
for E, f, y in zip(energies, factors, years):
    print(f"Ea {E:.1f} eV: thermal factor {f:.0f}, life {y:.2f} years")
print(f"target life: {target_years:.0f} years")
print(f"effective charge number: {Z:.0f}")
print(f"hop distance: {hop * 1e9:.3f} nm")
print(f"resistivity at stress: {rho(T_stress) * 1e8:.2f} uohm cm")
print(f"resistivity at use: {rho(T_use) * 1e8:.2f} uohm cm")
print(f"wind energy per hop / kT at stress: {tilt_ratio:.2e}")
print(f"current exponent from hopping: {exponent:.4f}")
print(f"neglected prefactor on use life: {prefactor:.3f}")
print(f"250/300 C lifetime-ratio error for delta: {ratio_error:.3f}")
print(f"lever (log error at use / log ratio error): {lever:.2f}")
print(f"lattice path energy: {E_lattice:.1f} eV")
print(f"lattice share at 300 C giving delta: {100 * share:.1f} %")
print(f"apparent energy at 300 C: {apparent:.3f} eV")
print(f"local energy at 105 C: {slope_use:.4f} eV")
print(f"two-path overestimate of use life: {two_path_over:.2f}")
print(f"line height: {line_height * 1e9:.0f} nm")
print(f"oxide thickness: {oxide_thickness * 1e9:.0f} nm")
print(f"oxide heat conductivity: {k_oxide:.1f} W/(m K)")
print(f"Joule heating at stress: {heat_stress:.2f} K")
print(f"Joule heating at use: {heat_use:.2f} K")
print(f"heating: factor on use life: {heat_life:.3f}")
print(f"error factor R with heating: {R_heated:.3f}")
print(f"atomic volume: {atom_volume * 1e27:.4f} nm3")
print(f"line length: {line_length * 1e6:.0f} um")
print(f"back-stress difference: {stress_difference / 1e6:.0f} MPa")
print(f"threshold current density at use: {threshold[0] / 1e10:.4f} MA/cm2")
print(f"threshold at stress: {threshold[1] / 1e10:.4f} MA/cm2")
print(f"back stress: factor on use life: {back_full:.3f}")
print("OK")
```

It prints:

```
Boltzmann constant: 8.617333e-05 eV/K
stress temperature: 573.15 K
use temperature: 378.15 K
1/Tu: 2.644453e-03 1/K
1/Ts: 1.744744e-03 1/K
1/Tu - 1/Ts: 8.9971e-04 1/K
beta = (1/Tu - 1/Ts)/k: 10.441 1/eV
energy error delta: 0.1 eV
ln R: 1.0441
error factor R: 2.841
1/R for negative error: 0.352
fixed-C error at use: 21.52
fixed-C error at stress: 7.57
energy error that doubles lifetime: 0.0664 eV
measured lifetime at stress: 10 h
stress current density: 2.0 MA/cm2
use current density: 0.5 MA/cm2
current factor: 4.0
hours per year: 8766 h
Ea 0.6 eV: thermal factor 526, life 2.40 years
Ea 0.7 eV: thermal factor 1493, life 6.81 years
Ea 0.8 eV: thermal factor 4241, life 19.35 years
target life: 10 years
effective charge number: 4
hop distance: 0.286 nm
resistivity at stress: 5.72 uohm cm
resistivity at use: 3.62 uohm cm
wind energy per hop / kT at stress: 2.65e-05
current exponent from hopping: 1.0000
neglected prefactor on use life: 1.044
250/300 C lifetime-ratio error for delta: 1.214
lever (log error at use / log ratio error): 5.40
lattice path energy: 1.4 eV
lattice share at 300 C giving delta: 14.3 %
apparent energy at 300 C: 0.800 eV
local energy at 105 C: 0.7001 eV
two-path overestimate of use life: 2.44
line height: 500 nm
oxide thickness: 1000 nm
oxide heat conductivity: 1.4 W/(m K)
Joule heating at stress: 8.18 K
Joule heating at use: 0.32 K
heating: factor on use life: 1.198
error factor R with heating: 2.915
atomic volume: 0.0166 nm3
line length: 500 um
back-stress difference: 200 MPa
threshold current density at use: 0.0286 MA/cm2
threshold at stress: 0.0181 MA/cm2
back stress: factor on use life: 1.051
OK
```
